# Trailing-edge tension under a spherical abrasive sliding on fused silica: verification in Python

```python
"""
Edge stress under a sphere sliding in +x on an elastic half-space z >= 0.
Result under test, at the trailing edge x=-a, y=z=0 (tension positive):
  sigma_x/p0 = (1-2 nu)/3 + pi mu (4+nu)/8
  sigma_y/p0 = -(1-2 nu)/3 + 3 pi nu mu/8
p0: peak Hertz pressure, a: contact radius, nu: Poisson ratio of the
half-space, mu: friction coefficient. Friction on the half-space is +x.
The independent road sums point-force stresses over the contact disc.
Lengths are in units of a and stresses in units of p0 in the field routines.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.constants import pi

# Unit point forces: displacement multiplied by 4*pi*G.
x, y, z, nu = sp.symbols("x y z nu", real=True)
coords = (x, y, z)
rho = sp.sqrt(x*x + y*y + z*z)
log_pot = sp.log(rho + z)
chi = z*log_pot - rho
psi = sp.diff(log_pot, x)
normal_disp = [
    -(1-2*nu)*sp.diff(log_pot, x) - z*sp.diff(1/rho, x),
    -(1-2*nu)*sp.diff(log_pot, y) - z*sp.diff(1/rho, y),
    2*(1-nu)/rho - z*sp.diff(1/rho, z)]
tangent_disp = [
    2/rho + 2*nu*sp.diff(chi, x, x) - z*sp.diff(psi, x),
    2*nu*sp.diff(chi, x, y) - z*sp.diff(psi, y),
    (1-2*nu)*psi - z*sp.diff(psi, z)]
pairs = [(0, 0), (1, 1), (2, 2), (0, 1), (1, 2), (0, 2)]


def stress_matrix(disp):
    div = sum(sp.diff(disp[i], coords[i]) for i in range(3))
    return [[(sp.diff(disp[i], coords[j]) + sp.diff(disp[j], coords[i])
              + (2*nu/(1-2*nu)*div if i == j else 0))/(4*sp.pi)
             for j in range(3)] for i in range(3)]


matrices = [stress_matrix(normal_disp), stress_matrix(tangent_disp)]
kernel = sp.lambdify((x, y, z, nu),
                     [m[i][j] for m in matrices for i, j in pairs],
                     "numpy", cse=True)
balance = sp.lambdify((x, y, z, nu),
                      [sum(sp.diff(m[i][j], coords[j]) for j in range(3))
                       for m in matrices for i in range(3)],
                      "numpy", cse=True)

# Equilibrium, free surface and resultant of both point-force fields.
for point in [(0.7, -0.4, 0.6), (-1.1, 0.8, 0.3)]:
    for ratio in (0.17, 0.35):
        assert np.max(np.abs(balance(*point, ratio))) < 1e-10
        surface = np.array(kernel(point[0], point[1], 0.0, ratio))
        assert np.max(np.abs(surface[[2, 4, 5, 8, 10, 11]])) < 1e-12
nodes, weights = np.polynomial.legendre.leggauss(80)
angle_r = (nodes+1)*pi/4
radius = np.tan(angle_r)[:, None]
angle = (np.arange(64)+0.5)*2*pi/64
area = (weights*pi/4/np.cos(angle_r)**2)[:, None]*radius*2*pi/64
plane = kernel(radius*np.cos(angle), radius*np.sin(angle), 1.0, 0.17)
assert abs(np.sum(area*plane[2]) + 1) < 1e-8
assert abs(np.sum(area*plane[11]) + 1) < 1e-8


def contact_stress(px, py, pz, poisson, n_s=60, n_phi=96):
    """Rows: normal pressure and unit friction; columns follow pairs."""
    distance = np.hypot(px, py)
    toward_centre = np.arctan2(-py, -px)
    g, w = np.polynomial.legendre.leggauss(n_s)
    if distance >= 1 - 1e-12:
        distance = max(distance, 1.0)
        h, v = np.polynomial.legendre.leggauss(n_phi)
        t = h*pi/2
        phi = np.arcsin(np.sin(t)/distance)
        dphi = v*pi/2*np.cos(t)/(distance*np.cos(phi))
        theta = (g+1)*pi/2
        half = np.cos(t)[:, None]
        s = (distance*np.cos(phi))[:, None] + half*np.cos(theta)
        measure = (dphi[:, None]*(w*pi/2)*half**2
                   * np.sin(theta)**2*s)
    else:
        assert pz > 0
        phi = (np.arange(n_phi)+0.5)*2*pi/n_phi
        root = np.sqrt(1-(distance*np.sin(phi))**2)
        end = (distance*np.cos(phi)+root)[:, None]
        other = (-distance*np.cos(phi)+root)[:, None]
        q = (g+1)/2
        span = np.arcsinh(end/pz)
        u = span*(1-q*q)
        s = pz*np.sinh(u)
        pressure = np.sqrt(np.maximum((end-s)*(s+other), 0))
        ds = pz*np.cosh(u)*2*span*q*w/2
        measure = ds*s*pressure*2*pi/n_phi
    direction = (phi+toward_centre)[:, None]
    fields = kernel(-s*np.cos(direction), -s*np.sin(direction),
                    pz, poisson)
    return np.array([np.sum(measure*f) for f in fields]).reshape(2, 6)


def edge_factors(poisson, friction):
    ring = (1-2*poisson)/3
    return (ring + pi*friction*(4+poisson)/8,
            -ring + 3*pi*poisson*friction/8)


# Edge formulas against direct summation, for several materials.
edge_error = 0.0
for ratio in (0.0, 0.17, 0.3, 0.45):
    rear = contact_stress(-1, 0, 0, ratio)
    front = contact_stress(1, 0, 0, ratio)
    for friction in (0.0, 0.1, 0.5):
        summed = rear[0, :2] + friction*rear[1, :2]
        error = np.max(np.abs(summed-edge_factors(ratio, friction)))
        edge_error = max(edge_error, error)
        summed = front[0, :2] + friction*front[1, :2]
        assert np.allclose(summed, edge_factors(ratio, -friction), atol=1e-8)
assert edge_error < 1e-8
for depth in (0.1, 0.5, 1.0):
    axial = contact_stress(0, 0, depth, 0.17)[0, 2]
    assert abs(axial + 1/(1+depth**2)) < 1e-7

# Example inputs: material values are rough typical values.
E_glass, nu_glass = 72e9, 0.17
E_sphere, nu_sphere = 200e9, 0.30
R, P = 1e-6, 10e-6
frictions = (0.0, 0.1, 0.5)
E_star = 1/((1-nu_glass**2)/E_glass + (1-nu_sphere**2)/E_sphere)


def hertz(load):
    contact_radius = (3*load*R/(4*E_star))**(1/3)
    return contact_radius, 3*load/(2*pi*contact_radius**2)


a, p0 = hertz(P)
load_integral = quad(lambda r: 2*pi*r*p0*np.sqrt(1-(r/a)**2), 0, a,
                     epsabs=1e-17)[0]
assert abs(load_integral/P-1) < 1e-7


def pressure_potential(d):
    def end(phi):
        return -d*np.cos(phi)+np.sqrt(1-(d*np.sin(phi))**2)
    return dblquad(lambda s, phi: np.sqrt(max(
        0, 1-d*d-s*s-2*d*s*np.cos(phi))), 0, 2*pi, 0, end,
        epsabs=1e-7, epsrel=1e-7)[0]


centre_potential = pressure_potential(0.0)
for d in (0.4, 0.9):
    drop = (centre_potential-pressure_potential(d))*p0*a/(pi*E_star)
    assert abs(drop/(a*a*d*d/(2*R))-1) < 1e-5

trailing = [p0*edge_factors(nu_glass, m)[0] for m in frictions]
leading = [p0*edge_factors(nu_glass, -m)[0] for m in frictions]
load_factor = (trailing[2]/trailing[0])**3
assert np.isclose(hertz(P*load_factor)[1]*edge_factors(nu_glass, 0)[0],
                  trailing[2], rtol=1e-10)

# Sample the surface outside contact and the body below it.
points, fields = [], []
for r in (0, .2, .4, .6, .8, .9, .95, 1, 1.05, 1.2, 1.5, 2):
    for theta in np.linspace(0, pi, 9):
        for depth in (0, .02, .05, .1, .2, .35, .5, .7, 1):
            if depth == 0 and r < 1:
                continue
            point = (-r*np.cos(theta), r*np.sin(theta), depth)
            points.append(point)
            fields.append(contact_stress(*point, nu_glass))
points, fields = np.array(points), np.array(fields)
mises_max, quadrature_shift = [], 0.0


def von_mises(c):
    return np.sqrt(((c[..., 0]-c[..., 1])**2+(c[..., 1]-c[..., 2])**2
                    + (c[..., 2]-c[..., 0])**2)/2
                   + 3*(c[..., 3]**2+c[..., 4]**2+c[..., 5]**2))


for m in frictions:
    c = fields[:, 0]+m*fields[:, 1]
    tensor = np.empty((len(c), 3, 3))
    for k, (i, j) in enumerate(pairs):
        tensor[:, i, j] = tensor[:, j, i] = c[:, k]
    principal = np.linalg.eigvalsh(tensor)[:, -1]
    assert abs(principal.max()-edge_factors(nu_glass, m)[0]) < 1e-6
    if m > 0:
        assert np.allclose(points[principal.argmax()], (-1, 0, 0), atol=1e-12)
    mises = von_mises(c)
    k = mises.argmax()
    fine = contact_stress(*points[k], nu_glass, 120, 192)
    shift = abs(von_mises(fine[0]+m*fine[1])-mises[k])
    quadrature_shift = max(quadrature_shift, shift)
    mises_max.append(mises[k]*p0)
assert quadrature_shift < 1e-5


def stress_below_edge(depth, friction):
    f = contact_stress(-1, 0, depth, nu_glass)
    return f[0, 0]+friction*f[1, 0]


half_depth = [a*brentq(lambda d: stress_below_edge(d, m)
                       - edge_factors(nu_glass, m)[0]/2, 1e-3, 3)
              for m in frictions]

# Neglected effects; these secondary inputs are rough typical values.
toughness, yield_stress = 0.75e6, 6e9
nonlinear_coefficient = 6.0
adhesion_work, force_range = 0.05, 0.3e-9
speed, conductivity, expansion = 1.0, 1.4, 0.5e-6
flaws = [(toughness/s)**2/pi for s in trailing]
sx, sy = [p0*v for v in edge_factors(nu_glass, 0.5)]
edge_strain = (sx-nu_glass*sy)/E_glass
modulus_change = nonlinear_coefficient*edge_strain
G_glass = E_glass/(2*(1+nu_glass))
G_sphere = E_sphere/(2*(1+nu_sphere))
mismatch = (1-2*nu_glass)/G_glass-(1-2*nu_sphere)/G_sphere
edge_moment = dblquad(lambda s, t: np.cos(t)*np.sqrt(max(
    0, s*(2*np.cos(t)-s))), -pi/2, pi/2, 0, lambda t: 2*np.cos(t))[0]
assert abs(edge_moment-2*pi/3) < 1e-6
normal_shift = 0.5*P*mismatch/(4*pi*a)
normal_shift_ratio = normal_shift/(a*a/R)
adhesion_load = 2*pi*adhesion_work*R
adhesion_change = (1+adhesion_load/P)**(1/3)-1
tabor = (R*adhesion_work**2/(E_star**2*force_range**3))**(1/3)
heat = 0.5*P*speed
temperature_rise = 3*heat/(8*conductivity*a)
peak_flux = 3*heat/(2*pi*a*a)
direct_rise = quad(lambda r: peak_flux*a*np.sqrt(1-r*r)/conductivity,
                   0, 1)[0]
assert abs(direct_rise/temperature_rise-1) < 1e-7
thermal_stress = E_glass*expansion*temperature_rise/(1-nu_glass)

print(f"Glass modulus (rough): {E_glass/1e9:.0f} GPa")
print(f"Glass Poisson ratio (rough): {nu_glass:.2f}")
print(f"Sphere modulus (rough): {E_sphere/1e9:.0f} GPa")
print(f"Sphere Poisson ratio (rough): {nu_sphere:.2f}")
print(f"Sphere radius: {R*1e6:.1f} um; load: {P*1e6:.1f} uN")
print(f"Load/projected sphere area: {P/(pi*R*R)/1e6:.2f} MPa")
print(f"Reduced modulus E*: {E_star/1e9:.2f} GPa")
print(f"Contact radius a: {a*1e9:.2f} nm; a/R: {a/R:.4f}")
print(f"Peak pressure p0: {p0/1e9:.3f} GPa")
print(f"Frictionless edge factor: {edge_factors(nu_glass, 0)[0]:.4f}")
print(f"Friction factor per mu: {pi*(4+nu_glass)/8:.4f}")
for i, m in enumerate(frictions):
    print(f"mu={m:.1f}: edge factor {edge_factors(nu_glass, m)[0]:.4f}")
    print(f"  trailing stress {trailing[i]/1e9:.3f} GPa; "
          f"ratio {trailing[i]/trailing[0]:.3f}")
    print(f"  leading stress {leading[i]/1e9:.3f} GPa")
    print(f"  half-stress depth {half_depth[i]*1e9:.2f} nm")
    print(f"  uniform-stress flaw length {flaws[i]*1e9:.1f} nm")
    print(f"  largest sampled von Mises {mises_max[i]/1e9:.3f} GPa")
print(f"Frictionless load factor to match mu=0.5: {load_factor:.1f}")
print(f"Largest edge formula error / p0: {edge_error:.1e}")
print(f"Von Mises shift on doubling nodes / p0: {quadrature_shift:.1e}")
print(f"Toughness (rough): {toughness/1e6:.2f} MPa m^0.5")
print(f"Yield stress (rough): {yield_stress/1e9:.1f} GPa")
print(f"Nonlinear modulus coefficient (rough): {nonlinear_coefficient:.0f}")
print(f"Edge strain, mu=0.5: {100*edge_strain:.2f} %")
print(f"Rough modulus change, mu=0.5: {100*modulus_change:.1f} %")
print(f"Mismatch displacement/Hertz approach: {100*normal_shift_ratio:.2f} %")
print(f"Adhesion work (rough): {adhesion_work:.2f} J/m^2")
print(f"Adhesion force range (rough): {force_range*1e9:.1f} nm")
print(f"Tabor number: {tabor:.2f}; added load: {adhesion_load*1e6:.2f} uN")
print(f"Hertz pressure rise from added load alone: {100*adhesion_change:.2f} %")
print(f"Sliding speed (rough): {speed:.1f} m/s")
print(f"Glass conductivity (rough): {conductivity:.1f} W/(m K)")
print(f"Glass expansion (rough): {expansion*1e6:.1f} ppm/K")
print(f"Heating bound, mu=0.5: {temperature_rise:.1f} K")
print(f"Thermal stress scale: {thermal_stress/1e6:.2f} MPa")
print("verified")
```

Running it gives:

```
Glass modulus (rough): 72 GPa
Glass Poisson ratio (rough): 0.17
Sphere modulus (rough): 200 GPa
Sphere Poisson ratio (rough): 0.30
Sphere radius: 1.0 um; load: 10.0 uN
Load/projected sphere area: 3.18 MPa
Reduced modulus E*: 55.44 GPa
Contact radius a: 51.33 nm; a/R: 0.0513
Peak pressure p0: 1.812 GPa
Frictionless edge factor: 0.2200
Friction factor per mu: 1.6376
mu=0.0: edge factor 0.2200
  trailing stress 0.399 GPa; ratio 1.000
  leading stress 0.399 GPa
  half-stress depth 0.34 nm
  uniform-stress flaw length 1126.9 nm
  largest sampled von Mises 1.228 GPa
mu=0.1: edge factor 0.3838
  trailing stress 0.695 GPa; ratio 1.744
  leading stress 0.102 GPa
  half-stress depth 0.82 nm
  uniform-stress flaw length 370.4 nm
  largest sampled von Mises 1.231 GPa
mu=0.5: edge factor 1.0388
  trailing stress 1.882 GPa; ratio 4.722
  leading stress -1.085 GPa
  half-stress depth 2.64 nm
  uniform-stress flaw length 50.5 nm
  largest sampled von Mises 2.000 GPa
Frictionless load factor to match mu=0.5: 105.3
Largest edge formula error / p0: 2.3e-13
Von Mises shift on doubling nodes / p0: 3.3e-13
Toughness (rough): 0.75 MPa m^0.5
Yield stress (rough): 6.0 GPa
Nonlinear modulus coefficient (rough): 6
Edge strain, mu=0.5: 2.67 %
Rough modulus change, mu=0.5: 16.0 %
Mismatch displacement/Hertz approach: 4.78 %
Adhesion work (rough): 0.05 J/m^2
Adhesion force range (rough): 0.3 nm
Tabor number: 0.31; added load: 0.31 uN
Hertz pressure rise from added load alone: 1.04 %
Sliding speed (rough): 1.0 m/s
Glass conductivity (rough): 1.4 W/(m K)
Glass expansion (rough): 0.5 ppm/K
Heating bound, mu=0.5: 26.1 K
Thermal stress scale: 1.13 MPa
verified
```
